# An Alkali Rydberg Stark Map by Zimmerman's Method: a numerical check

```python
# RESULT UNDER TEST: Zimmerman's method for the Stark map of an alkali atom.
# H = p^2/2 + V(r) + F z is diagonalized in field-free states |n l m=0> with
# energies -1/(2 nstar^2), nstar = n - quantum defect, and radial functions from
# inward Numerov integration in -1/r on the grid x = sqrt(r).
# Reference: a Lagrange-Laguerre mesh treating the complete potential V,
# including the core and a discretized continuum.
# Model: V = -1/r - 2 (1/r + zeta) exp(-2 zeta r): charge 3 and two frozen
# core electrons in exp(-zeta r). Atomic units unless a label says otherwise.
import numpy as np
import sympy as sp
from scipy.constants import physical_constants as pc
from scipy.linalg import eigh, eigvalsh, eigh_tridiagonal
from scipy.optimize import minimize_scalar
from scipy.special import lpmv

CM = pc['hartree-inverse meter relationship'][0] / 100      # cm^-1 per hartree
KV = 1e5 / pc['atomic unit of electric field'][0]           # a.u. per kV/cm
ZETA, N0, KMAX = 2.7, 12, 5
N_LOW, N_HIGH = N0 - KMAX, N0 + KMAX
STEP, R_CORE = 0.01, 0.5
R_OUTER = 2 * N_HIGH * (N_HIGH + 15)


def angular(l, m=0):
    """<l m| cos(theta) |l+1 m>"""
    return np.sqrt(((l + 1)**2 - m**2) / ((2*l + 1) * (2*l + 3)))


# ---------- symbolic test of the square-root-grid equation (3p hydrogen) -----
xs = sp.symbols('x', positive=True)
u_3p = xs**4 * (1 - xs**2 / 6) * sp.exp(-xs**2 / 3)
X_3p = u_3p / sp.sqrt(xs)
g_3p = sp.Rational(5, 2) * sp.Rational(7, 2) / xs**2 - 8 + 4 * xs**2 / 9
assert sp.simplify((sp.diff(X_3p, xs, 2) - g_3p * X_3p) * sp.exp(xs**2/3)) == 0

# ---------- angular factor against quadrature --------------------------------
t, wt = np.polynomial.legendre.leggauss(40)
for m in (0, 1):
    for l in range(m, 12):
        p, q = lpmv(m, l, t), lpmv(m, l + 1, t)
        quad = np.sum(wt*p*q*t) / np.sqrt(np.sum(wt*p*p) * np.sum(wt*q*q))
        assert abs(quad - angular(l, m)) < 1e-10


# ---------- inward Numerov integration, all states at once -------------------
def radial_functions(nstar, l, step=STEP, r_core=R_CORE):
    """Return x and W with sum(W^2)*step = 1, where W^2 dx = u^2 dr."""
    nstar, l = np.asarray(nstar, float), np.asarray(l, float)
    x = np.arange(np.sqrt(r_core), np.sqrt(R_OUTER), step)
    g = ((2*l + 0.5) * (2*l + 1.5) / x[:, None]**2 - 8
         + 4 * x[:, None]**2 / nstar**2)
    a = step**2 * g / 12
    X = np.zeros_like(g)
    X[-2] = 1e-100
    for i in range(len(x) - 2, 0, -1):
        X[i-1] = ((2 + 10*a[i])*X[i] - (1 - a[i+1])*X[i+1]) / (1 - a[i-1])
    W = np.empty((len(l), len(x)))
    for s in range(len(l)):
        u = np.sqrt(x) * X[:, s]
        r_turn = nstar[s]**2 * (1 - np.sqrt(1 - l[s]*(l[s]+1) / nstar[s]**2))
        inside = np.searchsorted(x**2, r_turn)
        if inside > 0:                      # drop the spurious inward growth
            u[:np.argmin(np.abs(u[:inside + 1]))] = 0
        u = u / np.max(np.abs(u))
        w = u * np.sqrt(x)
        W[s] = w / np.sqrt(np.sum(w*w) * step)
    return x, W


def radial_integrals(nstar, l, step=STEP, r_core=R_CORE):
    x, W = radial_functions(nstar, l, step, r_core)
    return (W * x**2) @ W.T * step


# hydrogen integrals within one n, and the order of the step error
R_hyd12 = radial_integrals([12.0]*12, np.arange(12), r_core=0.05)
exact12 = np.array([1.5*12*np.sqrt(144 - l*l) for l in range(1, 12)])
hyd_error = np.max(np.abs(np.diag(R_hyd12, 1) / exact12 - 1))
assert hyd_error < 1e-5
exact_56 = 1.5 * 12 * np.sqrt(144 - 36)
steps = (0.08, 0.04, 0.02)
step_err = [abs(radial_integrals([12, 12], [5, 6], step=h)[0, 1]/exact_56 - 1)
            for h in steps]
assert 11 < step_err[0] / step_err[1] < 22

# ---------- reference mesh for the complete potential ------------------------
NMESH, SCALE, LMAX = 190, 1.35, 18
k_idx = np.arange(NMESH)
y = eigh_tridiagonal(2.0*k_idx + 1, k_idx[1:].astype(float),
                     eigvals_only=True)
dy = y[:, None] - y[None, :] + np.eye(NMESH)
T = ((-1.0)**(k_idx[:, None] - k_idx[None, :]) * (y[:, None] + y[None, :])
     / (np.sqrt(np.outer(y, y)) * dy**2))
np.fill_diagonal(T, -(y**2 - 2*(2*NMESH + 1)*y - 4) / (12 * y**2))
r_mesh = SCALE * y


def mesh_states(l, V):
    return eigh(T/(2*SCALE**2) + np.diag(l*(l+1)/(2*r_mesh**2) + V))


for l in (0, 5):
    n = np.arange(l + 1, N_HIGH + 1)
    E = mesh_states(l, -1/r_mesh)[0][:len(n)]
    assert np.max(np.abs(E + 0.5/n**2)) < 1e-8
assert abs(mesh_states(0, -3/r_mesh)[0][0] + 4.5) < 1e-5

V_core = -1/r_mesh - 2*(1/r_mesh + ZETA)*np.exp(-2*ZETA*r_mesh)
mesh = [mesh_states(l, V_core) for l in range(LMAX + 1)]


def mesh_levels(field, select):
    """Stark levels from mesh states chosen by select(n, E)."""
    keep = [select(k_idx + l + 1, mesh[l][0]) for l in range(LMAX + 1)]
    size = [int(k.sum()) for k in keep]
    start = np.concatenate(([0], np.cumsum(size)))
    H = np.diag(np.concatenate([mesh[l][0][keep[l]] for l in range(LMAX+1)]))
    for l in range(LMAX):
        left, right = mesh[l][1][:, keep[l]], mesh[l+1][1][:, keep[l+1]]
        block = field * angular(l) * (left.T * r_mesh) @ right
        H[start[l]:start[l+1], start[l+1]:start[l+2]] = block
        H[start[l+1]:start[l+2], start[l]:start[l+1]] = block.T
    return eigvalsh(H)


# ---------- quantum defects: two levels fix each pair of constants -----------
def mesh_defect(n, l):
    return n - 1/np.sqrt(-2*mesh[l][0][n - l - 1])


ritz = {}
for l in (0, 1, 2):
    da, db = mesh_defect(8, l), mesh_defect(15, l)
    d0 = db
    for _ in range(50):
        qa, qb = 1/(8 - d0)**2, 1/(15 - d0)**2
        d2 = (da - db) / (qa - qb)
        d0 = db - d2*qb
    ritz[l] = (d0, d2)


def effective_n(n, l):
    if l not in ritz:
        return float(n)
    d0, d2 = ritz[l]
    return n - d0 - d2/(n - d0)**2


ritz_error = max(abs(n - effective_n(n, l) - mesh_defect(n, l))
                 for l in range(4) for n in range(N_LOW, N_HIGH + 1))
assert ritz_error < 2e-5

# ---------- Zimmerman basis and Stark matrices -------------------------------
states = [(n, l) for n in range(N_LOW, N_HIGH + 1) for l in range(n)]
ns, ls = np.array(states).T
ang = np.where(np.abs(ls[:, None] - ls[None, :]) == 1,
               angular(np.minimum(ls[:, None], ls[None, :])), 0.0)
nstar = np.array([effective_n(n, l) for n, l in states])
R_alk = radial_integrals(nstar, ls)
R_hyd = radial_integrals(ns, ls, r_core=0.05)


def levels(field, k=KMAX, n_eff=nstar, R=R_alk):
    pick = np.abs(ns - N0) <= k
    H = np.diag(-0.5/n_eff**2) + field*ang*R
    return eigvalsh(H[np.ix_(pick, pick)])


def below(k):
    """Number of m=0 states in the manifolds N0-k ... N0-1."""
    return sum(range(N0 - k, N0))


BELOW_ALL = sum(range(1, N0))

# one hydrogen manifold must show the linear Stark effect
F_test = 1.0 * KV
linear = levels(F_test, 0, ns.astype(float), R_hyd) + 0.5/N0**2
expected = 1.5 * N0 * np.arange(-N0 + 1, N0, 2) * F_test
assert np.max(np.abs(linear - expected)) < 1e-5 * expected[-1]

# radial integrals: Coulomb tail against complete potential
index = {s: i for i, s in enumerate(states)}


def mesh_integral(n1, l1, n2, l2):
    return abs(np.sum(mesh[l1][1][:, n1-l1-1] * r_mesh
                      * mesh[l2][1][:, n2-l2-1]))


worst_integral = 0.0
for l in range(4):
    for n1 in range(N_LOW, N_HIGH + 1):
        for n2 in range(N_LOW, N_HIGH + 1):
            num = abs(R_alk[index[n1, l], index[n2, l+1]])
            dev = abs(num - mesh_integral(n1, l, n2, l+1)) / (n1*n2)
            worst_integral = max(worst_integral, dev)
assert worst_integral < 1e-3

# ---------- convergence in the number of manifolds ---------------------------
trunc, tail, total, continuum = {}, {}, {}, {}
for kv in (4, 8):
    F = kv * KV
    full = mesh_levels(F, lambda n, E: E < 0.02)[BELOW_ALL:BELOW_ALL + N0]
    neg = mesh_levels(F, lambda n, E: E < 0)[BELOW_ALL:BELOW_ALL + N0]
    continuum[kv] = np.max(np.abs(neg - full)) * CM
    for k in range(KMAX + 1):
        part = slice(below(k), below(k) + N0)
        zim = levels(F, k)[part]
        same = mesh_levels(F, lambda n, E: np.abs(n - N0) <= k)[part]
        trunc[kv, k] = np.max(np.abs(same - full)) * CM
        tail[kv, k] = np.max(np.abs(zim - same)) * CM
        total[kv, k] = np.max(np.abs(zim - full)) * CM
    assert trunc[kv, KMAX] < 0.5 * trunc[kv, 1] < 0.5 * trunc[kv, 0]
    assert max(tail[kv, k] for k in range(KMAX + 1)) < 0.05
    assert total[kv, KMAX] < 0.1
assert continuum[8] > 1e-5

# sensitivity to the core cutoff
R_alt = radial_integrals(nstar, ls, r_core=1.0)
cut_change = np.max(np.abs(levels(8*KV, R=R_alt) - levels(8*KV))
                    [below(KMAX):below(KMAX) + N0]) * CM
assert cut_change < 0.05


# ---------- first meeting of manifolds N0 and N0+1 ---------------------------
def gap(E, first):
    return (E[first + N0] - E[first + N0 - 1]) * CM


def hydrogen_gap(kv):
    return gap(levels(kv*KV, KMAX, ns.astype(float), R_hyd), below(KMAX))


F_first = (2*N0 + 1) / (6 * N0**4 * (N0 + 1)**2) / KV
found = minimize_scalar(hydrogen_gap, bounds=(0.95*F_first, 1.05*F_first),
                        method='bounded', options={'xatol': 1e-7})
F_cross, gap_hyd = found.x, found.fun
gap_alk = gap(levels(F_cross*KV), below(KMAX))
gap_ref = gap(mesh_levels(F_cross*KV, lambda n, E: E < 0.02), BELOW_ALL)
assert abs(F_cross/F_first - 1) < 0.02
assert gap_hyd < 0.1 * gap_alk
assert abs(gap_alk - gap_ref) < 0.1

# ---------- output -----------------------------------------------------------
print(f"core exponent zeta = {ZETA} 1/bohr; n0 = {N0}; m = 0")
print(f"1 kV/cm = {KV:.6e} a.u.; 1 hartree = {CM:.3f} cm^-1")
print(f"Numerov step = {STEP} bohr^0.5; core cutoff = {R_CORE} bohr")
print(f"outer radius = {R_OUTER} bohr; basis n = {N_LOW}..{N_HIGH}, "
      f"{len(states)} states")
for l in (0, 1, 2):
    print(f"l={l}: delta0 = {ritz[l][0]:.6f}, delta2 = {ritz[l][1]:.6f}, "
          f"nstar(12) = {effective_n(12, l):.6f}")
print(f"defect of 12f on mesh = {mesh_defect(12, 3):.1e} (set to 0)")
print(f"largest error of defect formula = {ritz_error:.1e}")
print(f"hydrogen n=12 integrals: largest relative error = {hyd_error:.1e}")
for h, e in zip(steps, step_err):
    print(f"step {h} bohr^0.5: relative error of <12,5|r|12,6> = {e:.2e}")
print("radial integrals |<r>| in bohr: Numerov, reference mesh")
for a, b in (((12, 0), (12, 1)), ((12, 0), (11, 1)), ((12, 1), (12, 2)),
             ((12, 1), (13, 2))):
    print(f"  {a}-{b}: {abs(R_alk[index[a], index[b]]):.4f}, "
          f"{mesh_integral(*a, *b):.4f}")
print(f"largest integral deviation / (n n') = {worst_integral:.1e} bohr")
print("Stark map, E in cm^-1 from the zero-field ionization limit")
print("rank   0 kV/cm   2 kV/cm   4 kV/cm   6 kV/cm   8 kV/cm")
table = np.array([levels(kv*KV)[below(KMAX):below(KMAX) + N0]
                  for kv in (0, 2, 4, 6, 8)]).T * CM
for i, row in enumerate(table, 1):
    print(f"{i:3d} " + " ".join(f"{e:9.3f}" for e in row))
print("largest errors in cm^-1: truncation, Coulomb tail, total")
print("k |  at 4 kV/cm                 |  at 8 kV/cm")
for k in range(KMAX + 1):
    print(f"{k} | " + " | ".join(
        f"{trunc[v, k]:.5f} {tail[v, k]:.5f} {total[v, k]:.5f}"
        for v in (4, 8)))
print(f"effect of dropping E>0 mesh states: {continuum[4]:.5f} cm^-1 at 4, "
      f"{continuum[8]:.5f} cm^-1 at 8 kV/cm")
print(f"core cutoff 0.5 -> 1.0 bohr, 8 kV/cm: change {cut_change:.5f} cm^-1")
print(f"crossing n=12/13, first-order formula: {F_first:.4f} kV/cm")
print(f"crossing n=12/13, hydrogen numerical: {F_cross:.4f} kV/cm")
print(f"gap there: hydrogen {gap_hyd:.5f} cm^-1, alkali {gap_alk:.4f} cm^-1")
print(f"alkali gap there from reference mesh: {gap_ref:.4f} cm^-1")
print("all assertions hold")
```

Output:

```
core exponent zeta = 2.7 1/bohr; n0 = 12; m = 0
1 kV/cm = 1.944690e-07 a.u.; 1 hartree = 219474.631 cm^-1
Numerov step = 0.01 bohr^0.5; core cutoff = 0.5 bohr
outer radius = 1088 bohr; basis n = 7..17, 132 states
l=0: delta0 = 0.301959, delta2 = 0.019162, nstar(12) = 11.697901
l=1: delta0 = 0.009315, delta2 = -0.008073, nstar(12) = 11.990741
l=2: delta0 = 0.000078, delta2 = -0.000368, nstar(12) = 11.999925
defect of 12f on mesh = 2.9e-07 (set to 0)
largest error of defect formula = 3.0e-07
hydrogen n=12 integrals: largest relative error = 3.9e-08
step 0.08 bohr^0.5: relative error of <12,5|r|12,6> = 4.51e-07
step 0.04 bohr^0.5: relative error of <12,5|r|12,6> = 2.77e-08
step 0.02 bohr^0.5: relative error of <12,5|r|12,6> = 1.71e-09
radial integrals |<r>| in bohr: Numerov, reference mesh
  (12, 0)-(12, 1): 193.5520, 193.5475
  (12, 0)-(11, 1): 94.5757, 94.5735
  (12, 1)-(12, 2): 213.0643, 213.0642
  (12, 1)-(13, 2): 60.0678, 60.0677
largest integral deviation / (n n') = 1.7e-04 bohr
Stark map, E in cm^-1 from the zero-field ionization limit
rank   0 kV/cm   2 kV/cm   4 kV/cm   6 kV/cm   8 kV/cm
  1  -801.934  -804.086  -810.607  -821.371  -835.162
  2  -763.242  -778.087  -793.631  -808.384  -822.356
  3  -762.074  -774.816  -787.077  -798.798  -810.095
  4  -762.065  -771.610  -780.706  -789.432  -797.910
  5  -762.065  -768.431  -774.404  -780.139  -785.751
  6  -762.065  -765.263  -768.131  -770.871  -773.609
  7  -762.065  -762.099  -761.868  -761.609  -761.503
  8  -762.065  -758.934  -755.602  -752.341  -749.516
  9  -762.065  -755.763  -749.323  -743.060  -738.315
 10  -762.065  -752.580  -743.018  -733.764  -732.460
 11  -762.065  -749.373  -736.665  -724.473  -724.703
 12  -762.065  -746.110  -730.202  -715.563  -719.469
largest errors in cm^-1: truncation, Coulomb tail, total
k |  at 4 kV/cm                 |  at 8 kV/cm
0 | 0.60378 0.00033 0.60382 | 22.70253 0.00059 22.70261
1 | 0.08738 0.00031 0.08740 | 4.31839 0.00041 4.31827
2 | 0.02916 0.00031 0.02918 | 0.09273 0.00041 0.09276
3 | 0.01394 0.00031 0.01396 | 0.04248 0.00041 0.04238
4 | 0.00821 0.00031 0.00824 | 0.02236 0.00041 0.02226
5 | 0.00552 0.00031 0.00554 | 0.01406 0.00041 0.01393
effect of dropping E>0 mesh states: 0.00060 cm^-1 at 4, 0.00142 cm^-1 at 8 kV/cm
core cutoff 0.5 -> 1.0 bohr, 8 kV/cm: change 0.00061 cm^-1
crossing n=12/13, first-order formula: 6.1140 kV/cm
crossing n=12/13, hydrogen numerical: 6.0780 kV/cm
gap there: hydrogen 0.00000 cm^-1, alkali 3.4924 cm^-1
alkali gap there from reference mesh: 3.4905 cm^-1
all assertions hold
```
